# Exponential Tails in a Line Gas with Neighbour-Only Logarithmic Repulsion: a program that tests the result

```python
# Result under test: points on a ring with weight prod(gap**beta), adjacent
# gaps only, have in the large-ring limit the gap density
#   P(s) = (beta+1)**(beta+1) * s**beta * exp(-(beta+1)*s) / Gamma(beta+1),
# s = gap / mean gap. The gas with ALL pairs repelling has the same power
# s**beta at contact but a Gaussian tail, exp(-beta*pi**2*s**2/16) to
# leading order in the exponent for wide gaps; at s near 3 the corrections
# to that exponent can still be large.
# beta: contact exponent; E(s): probability that an interval s is empty;
# survival: probability that a gap exceeds s; lam: half the contact exponent
# of steps with elastic repulsion A/l**2 and stiffness gamma.
import numpy as np
from scipy import constants, integrate, special, stats


def gamma_density(s, beta):
    b = beta + 1
    return b**b * s**beta * np.exp(-b * s) / special.gamma(b)


def gamma_survival(s, beta):
    return special.gammaincc(beta + 1, (beta + 1) * s)


def ring_density(weight, count, h=0.02):
    """Gap density on a ring of length count, by repeated convolution."""
    s = h * np.arange(int(round(count / h)) + 1)
    w = weight(s)
    w = w / w.max()
    w[w < 1e-150] = 0.0      # avoids slow subnormal arithmetic
    power = w.copy()
    for _ in range(count - 2):
        power = np.convolve(power, w)[:len(s)]
        power /= power.max()
        power[power < 1e-150] = 0.0
    p = w * power[::-1]
    return s, p / (p.sum() * h)


def first_derivative(f, s, h=0.01):
    return (f(s-2*h) - 8*f(s-h) + 8*f(s+h) - f(s+2*h)) / (12*h)


def second_derivative(f, s, h=0.01):
    return (-f(s-2*h) + 16*f(s-h) - 30*f(s)
            + 16*f(s+h) - f(s+2*h)) / (12*h*h)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def empty_infinite(s):
    """Sine-kernel determinant at unit density."""
    x = 0.5 * s * NODES
    root = np.sqrt(0.5 * abs(s) * WEIGHTS)
    kernel = np.sinc(x[:, None] - x[None, :])
    return np.linalg.det(np.eye(len(x)) - root[:, None]*kernel*root)


def empty_ring(s, count):
    """Free fermions on a ring of length count: overlap determinant."""
    k = np.arange(count)
    d = k[:, None] - k[None, :]
    return np.linalg.det(np.eye(count) - s/count*np.sinc(d*s/count))


def pair_weight(x, y, z, length):
    c = np.pi / length
    return (np.sin(c*(x-y)) * np.sin(c*(y-z)) * np.sin(c*(z-x)))**2


# Partition function of three gaps, by direct integration.
b_test, length = 1.5, 2.0
direct = integrate.dblquad(
    lambda y, x: (x*y*max(length-x-y, 0.0))**b_test,
    0, length, 0, lambda x: length-x, epsabs=1e-9, epsrel=1e-7)[0]
formula = (special.gamma(b_test+1)**3 * length**(3*(b_test+1)-1)
           / special.gamma(3*(b_test+1)))
assert abs(direct/formula - 1) < 1e-5

# Finite-ring law for two exponents, then approach to the gamma law.
for b in (1.5, 2.0):
    s, p = ring_density(lambda x: x**b, 32)
    exact = stats.beta.pdf(s/32, b+1, 31*(b+1)) / 32
    assert np.max(np.abs(p-exact)) < 1e-3
error32 = np.max(np.abs(p - gamma_density(s, 2.0)))
s64, p64 = ring_density(lambda x: x**2, 64)
error64 = np.max(np.abs(p64 - gamma_density(s64, 2.0)))
assert 1.8 < error32/error64 < 2.2      # error falls as 1/count
variance64 = np.sum(p64*(s64-1)**2)*0.02
assert abs(variance64 - 1/3) < 0.01     # remaining 1/count correction
tail_quad = integrate.quad(gamma_density, 3, np.inf, args=(2.0,))[0]
assert abs(tail_quad/gamma_survival(3, 2.0) - 1) < 1e-6

# A neighbour-only gas with a quadratic term can have a Gaussian tail.
s, p = ring_density(lambda x: x**2*np.exp(-4*x*x/np.pi), 64)
wigner = 32/np.pi**2 * s**2 * np.exp(-4*s*s/np.pi)
wigner_error = np.max(np.abs(p-wigner))
assert wigner_error < 0.02              # finite-ring correction

# Three particles with all-pair repulsion: determinant and gap density.
def box_integral(lower):
    x = lower + (3-lower)*(NODES+1)/2
    w = WEIGHTS*(3-lower)/2
    f = pair_weight(x[:, None, None], x[None, :, None],
                    x[None, None, :], 3.0)
    return np.einsum('ijk,i,j,k->', f, w, w, w)


assert abs(box_integral(0.8)/box_integral(0.0)
           - empty_ring(0.8, 3)) < 1e-9


def three_gap(s):
    return integrate.quad(lambda x: pair_weight(0, s, x, 3.0), s, 3)[0]


norm3 = integrate.quad(three_gap, 0, 3)[0]
gap3 = three_gap(0.8)/norm3
assert abs(gap3 - second_derivative(
    lambda x: empty_ring(x, 3), 0.8)) < 1e-5
assert abs(empty_ring(1.5, 200) - empty_infinite(1.5)) < 1e-4


def pair_density(s):
    return second_derivative(empty_infinite, s)


def pair_survival(s):
    return -first_derivative(empty_infinite, s)


contact = pair_density(0.05)/0.05**2
assert abs(contact/(np.pi**2/3) - 1) < 0.01
logs = [-np.log(empty_infinite(x)) for x in (3.0, 4.0, 5.0)]
curvature = logs[0] - 2*logs[1] + logs[2]
assert abs(curvature/(np.pi**2/4) - 1) < 0.015  # log correction remains


# Potential (divided by beta) of the charge displaced by a gap (-1, 1).
def gap_potential(x):
    inner = integrate.quad(lambda y: np.log(abs(x-y)), -1, 1,
                           points=[x] if abs(x) < 1 else None)[0]
    cut = [np.arccosh(x)] if x > 1 else None
    outer = integrate.quad(
        lambda t: np.exp(-t)*np.log(abs(x*x-np.cosh(t)**2)),
        0, 40, points=cut, limit=200)[0]
    return inner - outer


for x in (0.0, 0.5, 2.0):
    expected = -np.pi*np.sqrt(max(1-x*x, 0))
    assert abs(gap_potential(x) - expected) < 1e-5


# Local energy of a product state on a ring, inverse-square repulsion.
def local_energy(positions, pairs, lam, length=4.0, h=1e-3):
    c = np.pi/length

    def log_state(x):
        return lam*sum(np.log(abs(np.sin(c*(x[i]-x[j]))))
                       for i, j in pairs)
    x = np.array(positions)
    energy = sum(lam*(lam-1)*c*c/np.sin(c*(x[i]-x[j]))**2
                 for i, j in pairs)
    middle = log_state(x)
    for i in range(len(x)):
        shift = np.zeros(len(x))
        shift[i] = h
        up, down = log_state(x+shift), log_state(x-shift)
        slope = (up-down)/(2*h)
        energy -= 0.5*((up-2*middle+down)/h**2 + slope**2)
    return energy


places = ([0.1, 1.2, 1.9, 3.1], [0.0, 0.5, 2.1, 2.9])
every = [(i, j) for i in range(4) for j in range(i)]
adjacent = [(0, 1), (1, 2), (2, 3), (3, 0)]
spread_all = abs(np.diff([local_energy(q, every, 1.5)
                          for q in places])[0])
spread_near = abs(np.diff([local_energy(q, adjacent, 1.5)
                           for q in places])[0])
assert spread_all < 1e-3 and spread_near > 0.1

# Worked example: vicinal Ge(111), rough values.
beta = 2.0
lattice = 0.566                         # nm, rough
miscut = 2.0                            # degrees
temperature = 900.0                     # K
stiffness, strength = 0.15, 0.03        # eV/nm and eV nm, model values
height = lattice/np.sqrt(3)
row = lattice*np.sqrt(6)/4
mean = height/np.tan(np.radians(miscut))
k_ev = constants.k/constants.e
thermal = k_ev*temperature


def coupling(t):
    return strength*stiffness/(k_ev*t)**2


def contact_exponent(t):
    return 1 + np.sqrt(1+4*coupling(t))


xs = 3*(NODES+1)
var_pair = 2*np.sum(3*WEIGHTS*[empty_infinite(x) for x in xs]) - 1
assert 0 < var_pair < 1/(beta+1)
# Discrete widths, simplified to whole multiples of the row spacing. On
# Ge(111) successive bilayers shift by a third of a row, so real widths are
# offset from these. The rise in P(s>3) is a threshold accident: 3*mean lies
# just below 81 rows, so the 81st width counts as beyond it.
j = np.arange(1, 5000)
discrete = (j*row)**beta*np.exp(-(beta+1)*j*row/mean)
discrete /= discrete.sum()
discrete_tail = discrete[j*row > 3*mean].sum()
steps = 50
finite_tail = stats.beta.sf(3/steps, beta+1, (steps-1)*(beta+1))
rho = contact_exponent(temperature)

print(f"contact exponent beta: {beta:.0f}")
print(f"lattice constant, rough: {lattice:.3f} nm")
print(f"miscut: {miscut:.1f} degrees")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {thermal:.4f} eV")
print(f"step height: {height:.3f} nm")
print(f"mean terrace width: {mean:.2f} nm")
print(f"neighbour gas, decay length: {mean/(beta+1):.2f} nm")
print(f"neighbour gas, variance of s: {1/(beta+1):.4f}")
print(f"all-pair gas, variance of s: {var_pair:.4f}")
print(f"neighbour gas, std of width: {mean/np.sqrt(beta+1):.2f} nm")
print(f"all-pair gas, std of width: {mean*np.sqrt(var_pair):.2f} nm")
amplitude = (beta+1)**(beta+1)/special.gamma(beta+1)
print(f"neighbour gas, P/s^2 at contact: {amplitude:.3f}")
print(f"all-pair gas, P/s^2 at contact, formula: {np.pi**2/3:.3f}")
print(f"all-pair gas, P/s^2 at s=0.05, computed: {contact:.3f}")
near_low = 1-gamma_survival(0.2, beta)
pair_low = 1-pair_survival(0.2)
print(f"width at s=0.2: {0.2*mean:.2f} nm")
print(f"neighbour gas, P(s<0.2): {near_low:.4f}")
print(f"all-pair gas, P(s<0.2): {pair_low:.4f}")
for x in (2.0, 3.0):
    near, pair = gamma_survival(x, beta), pair_survival(x)
    print(f"width at s={x:.0f}: {x*mean:.1f} nm")
    print(f"neighbour gas, P(s>{x:.0f}): {near:.3e}")
    print(f"all-pair gas, P(s>{x:.0f}): {pair:.3e}")
    print(f"ratio of the two at s>{x:.0f}: {near/pair:.3g}")
print(f"Gaussian tail coefficient, beta=2: {np.pi**2/8:.4f}")
print(f"Wigner-form coefficient, beta=2: {4/np.pi:.4f}")
print(f"second difference of -ln E, s=3,4,5: {curvature:.4f}")
print(f"its continuum value: {np.pi**2/4:.4f}")
print(f"gamma-law error, ring of 32: {error32:.4f}")
print(f"gamma-law error, ring of 64: {error64:.4f}")
print(f"Wigner-form error, ring of 64: {wigner_error:.4f}")
print(f"local-energy change, all-pair state: {spread_all:.1e}")
print(f"local-energy change, neighbour state: {spread_near:.3f}")
print(f"step stiffness, model: {stiffness:.2f} eV/nm")
print(f"elastic strength, model: {strength:.2f} eV nm")
print(f"elastic coupling at 900 K: {coupling(temperature):.3f}")
print(f"contact exponent with elasticity, 900 K: {rho:.2f}")
print(f"contact exponent, 700 K: {contact_exponent(700.0):.2f}")
print(f"neighbour gas at 900 K exponent, P(s>3): "
      f"{gamma_survival(3, rho):.3e}")
print(f"Gaussian coefficient at 900 K exponent: "
      f"{rho*np.pi**2/16:.3f}")
print(f"spacing of allowed widths: {row:.3f} nm")
print(f"neighbour gas, whole-row widths, P(s>3): {discrete_tail:.3e}")
print(f"number of steps in finite sample: {steps}")
print(f"neighbour gas, finite sample, P(s>3): {finite_tail:.3e}")
print(f"length for an isolated step to wander one mean width: "
      f"{stiffness*mean**2/thermal:.0f} nm")
print("OK")
```

Running it gives:

```
contact exponent beta: 2
lattice constant, rough: 0.566 nm
miscut: 2.0 degrees
temperature: 900 K
thermal energy: 0.0776 eV
step height: 0.327 nm
mean terrace width: 9.36 nm
neighbour gas, decay length: 3.12 nm
neighbour gas, variance of s: 0.3333
all-pair gas, variance of s: 0.1800
neighbour gas, std of width: 5.40 nm
all-pair gas, std of width: 3.97 nm
neighbour gas, P/s^2 at contact: 13.500
all-pair gas, P/s^2 at contact, formula: 3.290
all-pair gas, P/s^2 at s=0.05, computed: 3.279
width at s=0.2: 1.87 nm
neighbour gas, P(s<0.2): 0.0231
all-pair gas, P(s<0.2): 0.0085
width at s=2: 18.7 nm
neighbour gas, P(s>2): 6.197e-02
all-pair gas, P(s>2): 1.771e-02
ratio of the two at s>2: 3.5
width at s=3: 28.1 nm
neighbour gas, P(s>3): 6.232e-03
all-pair gas, P(s>3): 4.944e-05
ratio of the two at s>3: 126
Gaussian tail coefficient, beta=2: 1.2337
Wigner-form coefficient, beta=2: 1.2732
second difference of -ln E, s=3,4,5: 2.4509
its continuum value: 2.4674
gamma-law error, ring of 32: 0.0146
gamma-law error, ring of 64: 0.0073
Wigner-form error, ring of 64: 0.0072
local-energy change, all-pair state: 6.5e-06
local-energy change, neighbour state: 0.429
step stiffness, model: 0.15 eV/nm
elastic strength, model: 0.03 eV nm
elastic coupling at 900 K: 0.748
contact exponent with elasticity, 900 K: 3.00
contact exponent, 700 K: 3.44
neighbour gas at 900 K exponent, P(s>3): 2.296e-03
Gaussian coefficient at 900 K exponent: 1.849
spacing of allowed widths: 0.347 nm
neighbour gas, whole-row widths, P(s>3): 6.511e-03
number of steps in finite sample: 50
neighbour gas, finite sample, P(s>3): 5.493e-03
length for an isolated step to wander one mean width: 169 nm
OK
```
